# Adiabatic and non-adiabatic level shifts: their order in the mass ratio

## Hamiltonian and premises

Consider a diatomic molecule with nuclear masses $M_1$, $M_2$ and reduced mass $M$. Use atomic units, in which $\hbar$ and the electron mass $m$ equal 1, and define

$$\kappa=(m/M)^{1/4},\qquad \varepsilon=\kappa^4 .$$

Remove the centre-of-mass motion and measure the electron positions from the centre of mass of the nuclei, along space-fixed axes. The non-relativistic Hamiltonian is then

$$H=-\frac{\varepsilon}{2}\nabla^2+h(\mathbf R)+\varepsilon w,\qquad w=\frac{M}{2(M_1+M_2)}\Big(\sum_i\mathbf p_i\Big)^2. \tag{1}$$

Here $\nabla$ acts on the internuclear vector $\mathbf R$, the $\mathbf p_i$ are electron momenta, and $h$ is the clamped-nuclei Hamiltonian, including nuclear repulsion. Its real orthonormal eigenfunctions $\phi_n$ have energies $V(R)+\Delta_n(R)$, with $\Delta_0=0$. Sums over $n$ run over the excited states, continuum included.

We adopt three premises.

1. The lowest state $\phi_0$ is a non-degenerate $^1\Sigma^+$ state, and all gaps $\Delta_n$ are of order 1 near equilibrium.
2. $V$ has a single minimum, at $R_e$, with $k=V''(R_e)>0$. Functions of $R$ are smooth there, and the sums over $n$ converge.
3. Orders refer to a formal expansion for $\kappa\to0$ at fixed $M_1/M_2$ and fixed vibrational and rotational quantum numbers $v$ and $J$.

The reference levels are the Born–Oppenheimer levels, the eigenvalues of $-\tfrac12\varepsilon\nabla^2+V$ with all anharmonicity included. The symbol $\delta$ denotes a change from this reference. Primes mean $d/dR$, and functions of $R$ in the final formulas are taken at $R_e$.

> **Predict.** How does the width $\ell$ of a vibrational wavefunction scale with $\kappa$?

Balancing the kinetic energy $\varepsilon/\ell^2$ against the potential energy $k\ell^2$ fixes the width. Together with the vibrational quantum and the rotational constant, it scales as

$$\ell=(\varepsilon/k)^{1/4}\sim\kappa,\qquad \omega=\sqrt{\varepsilon k}\sim\kappa^2,\qquad B=\frac{\varepsilon}{2R_e^2}\sim\kappa^4 .$$

A radial derivative of a nuclear wavefunction therefore counts as $\kappa^{-1}$, while a transverse derivative counts as 1. The cubic term of $V$, of order $\kappa^3$, mixes harmonic states with amplitudes of order $\kappa$. The averages of $R-R_e$ and $(R-R_e)^2$ are thus both of order $\kappa^2$, and so is the difference between the average of a smooth function and its value at $R_e$.

## Route 1: eliminating the excited electronic states

### Step 1. Project onto the electronic states

Expand $\Psi=\chi\phi_0+\sum_n\chi_n\phi_n$, with real nuclear functions, and use

$$\nabla^2(\chi\phi_0)=\phi_0\nabla^2\chi+2\nabla\chi\cdot\nabla\phi_0+\chi\nabla^2\phi_0 .$$

> **Predict.** Which of the three terms disappears on projection onto $\phi_0$?

The middle one disappears, because differentiating the normalisation of a real function gives $\langle\phi_0|\nabla\phi_0\rangle=0$. A second differentiation gives $\langle\phi_0|\nabla^2\phi_0\rangle=-\langle\nabla\phi_0|\nabla\phi_0\rangle$. The diagonal block of $H$ is therefore

$$H_{00}=-\frac{\varepsilon}{2}\nabla^2+V+E_D,\qquad E_D=\varepsilon\Big[\tfrac12\langle\nabla\phi_0|\nabla\phi_0\rangle+\langle\phi_0|w|\phi_0\rangle\Big]. \tag{2}$$

The function $E_D(R)$, of order $\kappa^4$, is the diagonal Born–Oppenheimer correction (DBOC). The off-diagonal blocks are

$$H_{n0}\chi=-\varepsilon\,(\mathbf d_n\cdot\nabla\chi+s_n\chi),$$

with $\mathbf d_n=\langle\phi_n|\nabla\phi_0\rangle$ and $s_n=\tfrac12\langle\phi_n|\nabla^2\phi_0\rangle-\langle\phi_n|w|\phi_0\rangle$. Shifts caused by $E_D$ are called adiabatic, and those caused by $H_{n0}$ non-adiabatic.

### Step 2. Find the adiabatic shifts

> **Predict.** The DBOC is of order $\kappa^4$. Does it change a vibrational spacing at that order?

It does not, since the constant $E_D(R_e)$ raises all levels equally and cancels from a spacing. Its slope moves the minimum: the condition $V'+E_D'=0$ becomes $k\,\delta R+E_D'=0$, so

$$\delta R=-\frac{E_D'}{k}\sim\kappa^4. \tag{3}$$

The displacement lowers the minimum by $E_D'^2/2k$, which is of order $\kappa^8$. The curvature at the new minimum changes by $\delta k=E_D''+V'''\delta R$. Since $\omega\propto\sqrt k$ and $B\propto R_e^{-2}$,

$$\delta\omega_{\rm ad}=\frac{\omega}{2k}\Big(E_D''-\frac{V'''E_D'}{k}\Big)\sim\kappa^6,\qquad \delta B_{\rm ad}=-\frac{2B\,\delta R}{R_e}\sim\kappa^8. \tag{4}$$

The anharmonic part of a spacing is itself of order $\kappa^4$. Its coefficients change by a fraction of order $\kappa^4$, so it contributes to the shift at $\kappa^8$.

### Step 3. Solve for the excited components

> **Predict.** The coupling $H_{n0}$ carries the factor $\kappa^4$. Is its second-order energy then of order $\kappa^8$?

It is of order $\kappa^6$, because the radial derivative raises the coupling to $\kappa^4\kappa^{-1}=\kappa^3$. In the equation for $\chi_n$, the operator $H_{nn}-E$ equals $\Delta_n$ plus a nuclear part that is of order $\kappa^2$ on functions of width $\ell$. The couplings between excited states are of order $\kappa^3$. To leading order, then,

$$\chi_n=-\frac{H_{n0}\chi}{\Delta_n}.$$

Inserting this into the equation for $\chi$ and taking the expectation value gives

$$\delta E_{\rm na}=-\varepsilon^2\sum_n\int\frac{(\mathbf d_n\cdot\nabla\chi+s_n\chi)^2}{\Delta_n}\,d^3R .$$

The term in $s_n^2$ is a potential of order $\kappa^8$. The cross term contains $2\chi\nabla\chi=\nabla(\chi^2)$, and integration by parts turns it into another potential of order $\kappa^8$. Neither depends on $J$ at that order.

The remaining term contains the tensor $\sum_n d_{ni}d_{nj}/\Delta_n$. Axial symmetry makes it diagonal, with one entry along the bond and two equal entries across it. Let $d_{n\parallel}$ be the component along the bond and $d_{n\perp}$ the component along one fixed perpendicular direction, and define

$$\beta=-2\varepsilon\sum_n\frac{d_{n\parallel}^2}{\Delta_n},\qquad \gamma=-2\varepsilon\sum_n\frac{d_{n\perp}^2}{\Delta_n}. \tag{5}$$

Both are of order $\kappa^4$, and neither is positive. The remaining term becomes

$$\delta E_{\rm na}=\frac{\varepsilon}{2}\int\Big[\beta\,(\partial_R\chi)^2+\gamma\,|\nabla_\perp\chi|^2\Big]d^3R .$$

### Step 4. Read off the mass corrections

> **Predict.** This integral has the form of a kinetic energy. What fraction of $\beta\omega$ appears in a vibrational spacing?

The fraction is one half. The integral replaces $1/M$ by $(1+\beta)/M$ for vibration and by $(1+\gamma)/M$ for rotation. By the virial theorem the harmonic kinetic energy is $\tfrac12\omega(v+\tfrac12)$, while the rotational energy $BJ(J+1)$ is wholly kinetic. Hence

$$\delta\omega_{\rm na}=\tfrac12\beta\omega\sim\kappa^6,\qquad \delta B_{\rm na}=\gamma B\sim\kappa^8. \tag{6}$$

Two further sources of $J$ dependence have to be counted. The centrifugal potential changes the position and curvature of the well by fractions of order $\kappa^4$, which alters the $\kappa^6$ terms at $\kappa^{10}$. The nuclear part dropped from $H_{nn}-E$ alters the rotational term by a fraction of order $\kappa^2$ at most, and so not before $\kappa^{10}$.

Collecting (4) and (6) gives the result

$$\delta E_{vJ}=\underbrace{E_D(R_e)}_{\kappa^4}+\underbrace{(\delta\omega_{\rm ad}+\delta\omega_{\rm na})}_{\kappa^6}\big(v+\tfrac12\big)+\underbrace{(\delta B_{\rm ad}+\delta B_{\rm na})}_{\kappa^8}J(J+1). \tag{7}$$

The omitted terms that are independent of $J$ start at $\kappa^8$, and those that depend on $J$ lie beyond $\kappa^8$.

## Route 2: static response and sum rules

This route finds the lowest intervals from sums over the eigenstates $|f\rangle$ of the full Hamiltonian (1). Let $|0\rangle$ be its ground state, $\Omega_f$ the excitation energies, and $A_{f0}=\langle f|A|0\rangle$. The electronic input is the set of force matrix elements $\mathbf F_n=\langle\phi_n|\nabla h|\phi_0\rangle$. First-order perturbation theory for the clamped problem gives

$$\nabla\phi_0=-\sum_n\frac{\mathbf F_n}{\Delta_n}\,\phi_n. \tag{8}$$

### Step 1. Load the bond with a constant force

Add $\lambda R$ to $H$, with $\lambda\ge0$, and call the ground-state energy $E(\lambda)$. The minimum of $V+\lambda R$ lies at $R_\lambda$, where $V'(R_\lambda)=-\lambda$. Differentiating this condition once and twice at $\lambda=0$ gives

$$\frac{dR_\lambda}{d\lambda}=-\frac1k,\qquad \frac{d^2R_\lambda}{d\lambda^2}=-\frac{V'''}{k^3}.$$

Take as a variational trial function $\phi_0$ times the Born–Oppenheimer ground state of the loaded well. By (8), its energy exceeds the Born–Oppenheimer value $E_{\rm BO}(\lambda)$ by the average of

$$E_D=\frac{\varepsilon}{2}\sum_n\frac{|\mathbf F_n|^2}{\Delta_n^2}+\varepsilon\langle\phi_0|w|\phi_0\rangle ,$$

which is the same function as in (2).

> **Predict.** At what order does the error of this variational energy begin?

It begins at $\kappa^6$. The loaded Hamiltonian minus the trial energy, applied to the trial function, leaves two residuals. One lies in the excited electronic states, has norm of order $\varepsilon/\ell\sim\kappa^3$, and faces a gap of order 1. The other comes from the variation of $E_D$ across the well, has norm of order $\varepsilon\ell\sim\kappa^5$, and faces a gap of order $\kappa^2$. Each lowers the energy by about its squared norm divided by its gap, that is, by $\kappa^6$ and $\kappa^8$. Therefore

$$E(\lambda)=E_{\rm BO}(\lambda)+E_D(R_\lambda)+O(\kappa^6). \tag{9}$$

At $\lambda=0$ this is the offset of order $\kappa^4$. The Hellmann–Feynman theorem, $\langle R\rangle=dE/d\lambda$, gives $\delta\langle R\rangle=-E_D'/k$, which is the displacement $\delta R$ of (3). The compliance $C=-d^2E/d\lambda^2$ has the leading value $1/k$, and the chain rule gives its change:

$$\frac{\delta C}{C}=-\frac1k\Big(E_D''-\frac{V'''E_D'}{k}\Big). \tag{10}$$

A load $\lambda R^{-2}$ moves the minimum at the rate $2/(kR_e^3)$, so the same argument yields

$$\delta\langle R^{-2}\rangle=\frac{2E_D'}{kR_e^3}=-\frac{2\,\delta R}{R_e^3}. \tag{11}$$

### Step 2. Share out the total strength

For a real function $A(\mathbf R)$, the double commutator is $[A,[H,A]]=\varepsilon|\nabla A|^2$. Its ground-state average is the Thomas–Reiche–Kuhn sum rule

$$\sum_f\Omega_f|A_{f0}|^2=\frac{\varepsilon}{2}\big\langle|\nabla A|^2\big\rangle. \tag{12}$$

Call each term the strength of a line.

> **Predict.** In the reference problem the nuclear lines hold the whole sum. What happens to their strength when electronic excitations take a share?

They keep the total (12) minus that share. The total itself follows $\langle|\nabla A|^2\rangle$, so it equals its reference value when $|\nabla A|$ is constant and otherwise shifts with that average. To find the share, commute twice with $H$:

$$\Omega_f^2A_{f0}=\langle f|[H,[H,A]]|0\rangle\simeq\varepsilon\,\langle f|\nabla A\cdot\nabla h|0\rangle .$$

The omitted terms are at most of order $\varepsilon^2\nabla^2$, smaller by $\kappa^2$. The right side already carries the factor $\varepsilon$, so product states suffice to evaluate it at leading order.

The ground state is confined near $R_e$, so the lines into electronic state $n$ cluster at $\Omega_f\simeq\Delta_n(R_e)$. Closure over the nuclear states of each electronic state then gives the electronic share

$$S_{\rm el}=\varepsilon^2\sum_n\frac{\big\langle(\nabla A\cdot\mathbf F_n)^2\big\rangle}{\Delta_n^3}. \tag{13}$$

By (8), $\mathbf F_n=-\Delta_n\mathbf d_n$, so the parallel and perpendicular components of $-2\varepsilon\sum_nF_n^2/\Delta_n^3$ equal the $\beta$ and $\gamma$ of (5).

### Step 3. Obtain the vibrational interval

Choose $A=R$, whose gradient is the unit vector along the bond. The total (12) is $\varepsilon/2$, and the electronic share (13) is $-\beta\varepsilon/2$. The vibrational lines keep $\varepsilon(1+\beta)/2$.

Second-order perturbation theory in $\lambda$ supplies a second sum, $C=2\sum_f|R_{f0}|^2/\Omega_f$. Electronic lines have $R_{f0}\sim\varepsilon$ and contribute to it at $\kappa^8$.

> **Predict.** If the fundamental carried both vibrational sums, how could its unknown matrix element be removed?

Divide one sum by the other. From $\Omega_1|R_{10}|^2=\varepsilon(1+\beta)/2$ and $2|R_{10}|^2/\Omega_1=C$ follows $\Omega_1^2=\varepsilon(1+\beta)/C$. Overtones have amplitudes smaller by a factor of order $\kappa$, so including them gives

$$\Omega_1^2=\frac{\varepsilon(1+\beta)}{C}\,(1+\eta),\qquad \eta\sim\kappa^2 .$$

The reference problem obeys the same equation with $\beta=0$ and its own $C$ and $\eta$. We assume that the contributions of weak lines, such as $\eta$, differ between the two problems by a fraction of order $\kappa^4$. The change in $\eta$ is then of order $\kappa^6$, and at order $\kappa^4$

$$\frac{\delta\omega}{\omega}=\frac{\beta}{2}-\frac{\delta C}{2C}=\frac{\beta}{2}+\frac{1}{2k}\Big(E_D''-\frac{V'''E_D'}{k}\Big).$$

Multiplication by $\omega\sim\kappa^2$ reproduces both $\kappa^6$ terms of (7).

### Step 4. Obtain the rotational interval

> **Predict.** Which function of $\mathbf R$ connects $J=0$ to $J=1$ without depending on the bond length?

The unit vector $\mathbf u=\mathbf R/R$ does so. Summed over its three components, $|\nabla A|^2$ equals $2/R^2$, so the total (12) is $\varepsilon\langle R^{-2}\rangle$. The two perpendicular directions contribute equally to (13), giving $S_{\rm el}=-\gamma\varepsilon/R_e^2$.

The second sum is now closure, $\sum_f|\mathbf u_{f0}|^2=1$, to which electronic lines contribute at $\kappa^8$. The centrifugal displacement, of order $\kappa^4$, acts on a width of order $\kappa$, so lines to $J=1$ with $v\ge1$ have amplitudes of order $\kappa^3$ at most. These weak lines contribute $\kappa^6$ to the closure sum and $\kappa^8$ to (12). By the assumption of Step 3, their change lies beyond $\kappa^8$.

The pure rotational line thus has squared amplitude $1-O(\kappa^6)$, and its energy, $2B$ at leading order, changes by

$$2\,\delta B=\varepsilon\,\delta\langle R^{-2}\rangle+\frac{\gamma\varepsilon}{R_e^2}.$$

Inserting (11) gives $\delta B=B(\gamma-2\,\delta R/R_e)$, the $\kappa^8$ term of (7).

## A check on a model with the nuclear masses of H₂

Take $M$ to be half the proton mass, so that $\kappa$ = 0.182. Let the electronic space consist of one $s$ function and three $p$ functions, with $p_\Sigma$ the one pointing along the bond. With $x=R-R_e$ and $w=0$, define

$$\phi_0=\cos\theta\,|s\rangle+\sin\theta\,|p_\Sigma\rangle,\qquad \theta=\theta_0+\theta_1x,$$

$$h=V+\Delta\big(1-|\phi_0\rangle\langle\phi_0|\big),\qquad V=D\,(1-e^{-ax})^2 .$$

The assumed parameters, in atomic units, are $D$ = 0.17, $a$ = 1.0, $R_e$ = 1.4, $\Delta$ = 0.5, $\theta_0$ = 0.7 and $\theta_1$ = 0.3. All numbers below belong to this model.

Stretching the bond changes $\theta$, and turning it rotates $p_\Sigma$ into a perpendicular function $p_\Pi$. The two couplings are therefore $\theta_1$ and $\sin\theta/R$, and (2) and (5) become

$$E_D=\varepsilon\Big(\frac{\theta_1^2}{2}+\frac{\sin^2\theta}{R^2}\Big),\qquad \beta=-\frac{2\varepsilon\theta_1^2}{\Delta},\qquad \gamma=-\frac{2\varepsilon\sin^2\theta}{\Delta R^2}.$$

With $k=2Da^2$ and $V'''=-6Da^3$, we find $\omega$ = 4224 cm⁻¹, $B$ = 61.0 cm⁻¹, $\delta R$ = 4.86 × 10⁻⁴ bohr, $\beta$ = −3.92 × 10⁻⁴ and $\gamma$ = −9.23 × 10⁻⁴.

For comparison, diagonalise the reference Hamiltonian, $H_{00}$ and the full $H$ on a radial grid. In the basis $(s,p_\Sigma,p_\Pi)$, with $j=J(J+1)$, the centrifugal term of the full $H$ is

$$\frac{\varepsilon}{2R^2}\begin{pmatrix}j&0&0\\0&j+2&2\sqrt j\\0&2\sqrt j&j\end{pmatrix}.$$

The matrix has the eigenvalues $l(l+1)$ for nuclear angular momenta $l=J$ and $J\pm1$, and $p_\Pi$ is absent for $J=0$. Differences between the three spectra give the adiabatic and non-adiabatic shifts, with $B$ taken as half the interval from $J=0$ to $J=1$.

> **Predict.** Multiplying $M$ by 16 halves $\kappa$. By what factors should the offset, the vibrational shifts and the rotational shifts fall?

By (7), the factors tend to $2^4$, $2^6$ and $2^8$. The last column gives the base-2 logarithm of the factor found by diagonalising at both masses.

| Shift | Formula (cm⁻¹) | Diagonalisation (cm⁻¹) | Exponent |
|---|---|---|---|
| Adiabatic offset of the lowest level | 61.4 | 60.6 | 3.99 |
| Fundamental, adiabatic | −1.50 | −1.57 | 6.05 |
| Fundamental, non-adiabatic | −0.828 | −0.741 | 5.88 |
| $B$, adiabatic | −0.0423 | −0.0432 | 8.02 |
| $B$, non-adiabatic | −0.0563 | −0.0556 | 7.99 |

The formulas omit terms of relative order $\kappa^2$. When the ratio of diagonalisation to formula is extrapolated linearly in $\kappa^2$ from the two masses to $\kappa=0$, it equals 1 within 1 percent in every row.

## What each route assumes

**Both routes** use the Hamiltonian (1) and the three opening premises. The reality of $\phi_0$ removes the diagonal first-derivative coupling. The positive gaps give $\beta\le0$ and $\gamma\le0$, whereas the signs of the adiabatic changes in the spacings depend on the derivatives of $E_D$.

**Route 1** assumes that the equations for the excited components can be solved by iteration. This requires $\omega\ll\Delta_n$ and couplings, of size $\varepsilon|\mathbf d_n|/\ell$, much smaller than the gaps. It yields the level formula (7) for any fixed $v$ and $J$, and it identifies $\beta$ and $\gamma$ as corrections to the inverse mass.

**Route 2** starts from the ground state of the full Hamiltonian and makes three assumptions:

- The remainder in (9) keeps its order when differentiated twice with respect to the load.
- The electronic lines lie at the vertical gaps $\Delta_n(R_e)$ to leading order.
- The contributions of the weak lines change by fractions of order $\kappa^4$.

It yields the offset and the lowest vibrational and rotational intervals without solving for any $\chi_n$. It identifies $-\beta$ and $-\gamma$ as the fractions of the two sum rules that electronic excitations take from the nuclear motion.